# Symmetry-dependent decay rates in a crystalline barrier

**Student:** An electron with energy $E$ below a barrier potential $V$ has the decay rate $\sqrt{2m(V-E)}/\hbar$ if it moves straight along the barrier normal. That expression contains no symmetry label. How can two states with the same energy and the same in-plane wave vector $\mathbf k_\parallel=0$ decay differently?

**Lecturer:** Zero in-plane wave vector means that the wave function repeats from one lateral cell to the next. It can still vary inside the cell, and that variation costs kinetic energy. Here are the premises.

1. Transport is coherent, spin is conserved, and each spin obeys a one-electron Schrödinger equation with the same mass $m$ throughout the stack.
2. The barrier fills $0<z<d$. Its potential $V(x,y)$ is real, continuous, independent of $z$, and has period $b$ along $x$ and $y$.
3. $\mathbf k_\parallel=0$ in the zone of that cell, so $\psi$ has period $b$ along $x$ and $y$.
4. The stack is unchanged by quarter turns about the $z$ axis and by the mirrors $x\to-x$ and $y\to-y$. The two electrodes are mirror images of each other in the plane $z=d/2$.
5. $E$ lies below the lowest eigenvalue of the lateral Hamiltonian
$$h=-\frac{\hbar^2}{2m}\left(\partial_x^2+\partial_y^2\right)+V(x,y).$$

As conventions, $\kappa$ is the decay rate of the amplitude, so the density falls as $e^{-2\kappa z}$, and brackets $\langle\cdot|\cdot\rangle$ are integrals over one lateral cell.

## The decay rate

**Student:** Then start with one state.

**Lecturer:** Take $\psi=\phi(x,y)\,\chi(z)$ with $h\phi=\varepsilon\phi$. The Schrödinger equation $h\psi-(\hbar^2/2m)\,\partial_z^2\psi=E\psi$ becomes
$$\chi''=\kappa^2\chi,\qquad \kappa^2=\frac{2m(\varepsilon-E)}{\hbar^2}.$$
By premise 5, $\kappa^2>0$, so $\chi$ is a combination of $e^{-\kappa z}$ and $e^{\kappa z}$. Now multiply $h\phi=\varepsilon\phi$ by $\phi^*$, integrate over the cell and divide by $\langle\phi|\phi\rangle$. This gives $\varepsilon=\langle V\rangle_\phi+\hbar^2K_\phi/2m$, hence
$$\boxed{\;\kappa^2=\frac{2m\left(\langle V\rangle_\phi-E\right)}{\hbar^2}+K_\phi,\qquad K_\phi=\frac{\langle\phi|-(\partial_x^2+\partial_y^2)|\phi\rangle}{\langle\phi|\phi\rangle}\;}$$
with $\langle V\rangle_\phi=\langle\phi|V|\phi\rangle/\langle\phi|\phi\rangle$. An integration by parts, whose boundary terms cancel by periodicity, turns the numerator of $K_\phi$ into $\int(|\partial_x\phi|^2+|\partial_y\phi|^2)\,dx\,dy$. So $K_\phi\ge0$.

**Student:** Why do you average the potential? I would have written plain $V$.

**Lecturer:** If $V$ is a constant $V_0$, the average is $V_0$ for every $\phi$, and your form follows. If $V$ varies across the cell, two lateral functions can sample different parts of it, and the average has to stay.

**Student:** And may I insert any $\phi$ I like, say an orbital of the electrode?

**Lecturer:** It has to be an eigenfunction of $h$. A general lateral function is a sum $\sum_n c_n\phi_n$, and its decaying continuation is $\sum_n c_n\phi_n e^{-\kappa_n z}$. With normalised $\phi_n$, the boxed expression would return the mean of $\kappa_n^2$ with weights $|c_n|^2$. At large $z$, however, the term with the smallest $\kappa_n$ among those with $c_n\neq0$ dominates.

## Where symmetry enters

**Student:** So far you have eigenfunctions, but no $\Delta_1$ or $\Delta_5$.

**Lecturer:** By premise 4, $h$ commutes with the quarter turns and mirrors, so its eigenfunctions can be sorted by how they transform. $\Delta_1$ functions are unchanged by all of these operations. $\Delta_5$ functions come in pairs that transform like $(x,y)$. $\Delta_2$ functions transform like $x^2-y^2$, and $\Delta_{2'}$ functions like $xy$.

First take a flat barrier, $V=V_0$, with
$$g=\frac{2\pi}{b},\qquad \kappa_0^2=\frac{2m(V_0-E)}{\hbar^2}.$$
The lateral eigenfunctions are built from waves $e^{ig(nx+my)}$ with integers $n$ and $m$ in the exponent, and $K=(n^2+m^2)g^2$. Sort them by $K$:

- $K=0$ holds the constant, which is $\Delta_1$.
- $K=g^2$ holds $\cos gx+\cos gy$ ($\Delta_1$), $\cos gx-\cos gy$ ($\Delta_2$), and the pair $\sin gx,\ \sin gy$ ($\Delta_5$).
- $K=2g^2$ holds $\sin gx\,\sin gy$, the first $\Delta_{2'}$ function, besides a $\Delta_1$ function and a $\Delta_5$ pair.

The slowest decay in each class is therefore

| Class | Slowest lateral function | $\kappa^2$ |
|---|---|---|
| $\Delta_1$ | $1$ | $\kappa_0^2$ |
| $\Delta_5$ | $\sin gx,\ \sin gy$ | $\kappa_0^2+g^2$ |
| $\Delta_2$ | $\cos gx-\cos gy$ | $\kappa_0^2+g^2$ |
| $\Delta_{2'}$ | $\sin gx\,\sin gy$ | $\kappa_0^2+2g^2$ |

**Student:** That is a flat barrier. In a crystal, could a $\Delta_5$ function settle in the potential wells and beat $\Delta_1$?

**Lecturer:** No. For real continuous $V$ on a periodic cell, the no-node theorem says that the lowest eigenfunction of $h$ is nondegenerate and can be chosen positive everywhere. A quarter turn or mirror maps it to an eigenfunction with the same eigenvalue, hence to a multiple of itself. The image is again positive and has the same norm, so the multiple is $1$. The lowest eigenfunction is thus $\Delta_1$. Since it is nondegenerate, every eigenfunction of another class has a larger $\varepsilon$ and so a larger $\kappa$. Under the premises,
$$\kappa_{\Delta_1}<\kappa_{\Delta_5},\qquad \kappa_{\Delta_1}<\kappa_{\Delta_{2'}},$$
where each symbol means the slowest rate of its class. This argument does not order $\Delta_5$ against $\Delta_{2'}$; the table does so for the flat barrier.

## From decay rate to transmission

**Student:** A transmission also depends on the interfaces. Why should the ratio of two channels be $e^{2(\kappa_5-\kappa_1)d}$?

**Lecturer:** That is the ratio of the exponential factors. Let us derive what multiplies it.

The stack's symmetry forbids mixing between classes, so treat one class at a time, and for $\Delta_5$ one partner of the pair. As a further premise, keep a finite set of real orthonormal lateral functions $f_\alpha$. The electrode potential is a Hermitian operator $W$ that acts on $x$ and $y$ alone, may be nonlocal in them, and may differ between the spins. The $f_\alpha$ are eigenfunctions of the electrode's lateral Hamiltonian,
$$\left[-\frac{\hbar^2}{2m}\left(\partial_x^2+\partial_y^2\right)+W\right]f_\alpha=w_\alpha f_\alpha .$$
In the electrodes, $f_\alpha$ then goes with $e^{\pm\lambda_\alpha z}$ and $\lambda_\alpha^2=2m(w_\alpha-E)/\hbar^2$, where $\lambda_\alpha=ik_\alpha$ for an open channel with positive velocity along $+z$ for $k_\alpha>0$, and $\lambda_\alpha=-q_\alpha$ with $q_\alpha>0$ for a closed one. In the barrier, the modes $\phi_n=\sum_\alpha C_{\alpha n}f_\alpha$ diagonalise $h$ within the set, with a real orthogonal matrix $C$. Let $\Lambda$ and $\kappa$ be the diagonal matrices of the $\lambda_\alpha$ and $\kappa_n$.

At $z=0$, let $a$ be the incident, $r$ the reflected and $u$ the decaying barrier amplitudes. Continuity of $\psi$ and $\partial_z\psi$ gives
$$a+r=Cu,\qquad \Lambda(a-r)=-C\kappa u.$$
Eliminating $r$,
$$Mu=2\Lambda a,\qquad M=\Lambda C-C\kappa .$$

**Student:** Can you invert $M$?

**Lecturer:** Yes. If $Mx=0$, then $x^\dagger(C^T\Lambda C-\kappa)x=0$. The real part of the left side is $-\sum_{\rm closed}q_\alpha|(Cx)_\alpha|^2-\sum_n\kappa_n|x_n|^2$, which vanishes for $x=0$ and is negative otherwise. So $x=0$.

At $z=d$ the arriving amplitudes are $u'=Pu$, with $P$ the diagonal matrix of $e^{-\kappa_nd}$. With reflected amplitudes $v$ and transmitted amplitudes $t$,
$$C(u'+v)=t,\qquad C\kappa(v-u')=\Lambda t .$$
Multiply both by $C^T$ and eliminate $v$. The result is $M^Tt=-2\kappa u'$, so
$$t=-4\,(M^{-1})^T\kappa\,P\,M^{-1}\Lambda\,a .$$

**Student:** You dropped the wave that bounces back and forth.

**Lecturer:** The reflection is linear, $v=Ru'$, with $R$ independent of $d$. By mirror symmetry the left interface has the same $R$. Each round trip therefore inserts a factor $(RP)^2$, which tends to zero as $d\to\infty$. The formula for $t$ is thus the leading term for a thick barrier. If mode 1 is the slowest and nondegenerate in its class, then for an open channel $\alpha$
$$T_\alpha\to A_\alpha e^{-2\kappa_1d},\qquad A_\alpha=16\,k_\alpha^2\kappa_1^2\left|(M^{-1})_{1\alpha}\right|^4,$$
provided $(M^{-1})_{1\alpha}\neq0$. Here $T_\alpha=|t_\alpha|^2$, because the channel has the same velocity in both electrodes.

With a single lateral function, $M=ik-\kappa$ and
$$A=\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}.$$
Comparing the slowest $\Delta_1$ and $\Delta_5$ channels, now with class labels on $\kappa$ and $A$,
$$\boxed{\;\frac{T_{\Delta_1}}{T_{\Delta_5}}\to\frac{A_{\Delta_1}}{A_{\Delta_5}}\,e^{2(\kappa_{\Delta_5}-\kappa_{\Delta_1})d}\;}$$
The interfaces set the prefactor, and the barrier sets the growth with thickness.

## Folding from a doubled cell

**Student:** Now let the barrier cell be twice as long as the electrode cell in both lateral directions. Does the symmetry argument survive?

**Lecturer:** It survives in the larger cell, but the list of states at $\mathbf k_\parallel=0$ grows. Let the electrode period be $a$ and the barrier period $b=2a$, so $g=\pi/a$. A shift by $a$ along $x$ multiplies $e^{ig(nx+my)}$ by $(-1)^n$, and a shift along $y$ multiplies it by $(-1)^m$. The four choices of even or odd $n,m$ are the electrode wave vectors $(0,0)$, $(\pi/a,0)$, $(0,\pi/a)$ and $(\pi/a,\pi/a)$. All four fold onto $\mathbf k_\parallel=0$ of the doubled cell.

**Student:** Relabelling cannot change a current.

**Lecturer:** Correct, and if the barrier potential had period $a$, the two shift signs would be conserved and the four families would not mix. A component of period $2a$ removes that conservation. Take
$$V=V_0+2U(\cos gx+\cos gy),\qquad U>0,$$
and keep the constant and the four waves with $K=g^2$. Write $E_g=\hbar^2g^2/2m$.

The $\Delta_1$ functions are $f_0=1$, from the electrode's zone centre, and $f_1=\cos gx+\cos gy$, from its zone boundary. Both are normalised to a cell average of one. The cell average of $f_0Vf_1$ is $2U$, and $V-V_0$ has no diagonal elements here. So
$$h=V_0+\begin{pmatrix}0&2U\\2U&E_g\end{pmatrix},\qquad \tan2\theta=\frac{4U}{E_g},$$
with $0<\theta<\pi/4$ and the eigenvalues and modes
$$\varepsilon_1=V_0-2U\tan\theta,\quad \phi_1=\cos\theta\,f_0-\sin\theta\,f_1,$$
$$\varepsilon_2=V_0+E_g+2U\tan\theta,\quad \phi_2=\sin\theta\,f_0+\cos\theta\,f_1 .$$
The functions $\sin gx$ and $\sin gy$ do not couple to the other kept waves and have no potential shift, so $\kappa_5^2=\kappa_0^2+g^2$.

**Student:** But $\phi_1$ now bends laterally. Its $K$ is no longer zero, so should it not decay faster than in the flat barrier?

**Lecturer:** Its lateral kinetic energy is $E_g\sin^2\theta$, while its average potential changes by $-4U\sin\theta\cos\theta$. The sum is $-2U\tan\theta$, which is negative. The average $\langle V\rangle_\phi$ in the decay formula more than pays for the bending.

**Student:** Can an electron that arrives in the folded function $f_1$ use this slow mode?

**Lecturer:** Insert $C$ into $M$ and invert the two-by-two matrix:
$$(M^{-1})_{10}=\frac{\cos\theta\,(\lambda_1-\kappa_2)}{D},\qquad (M^{-1})_{11}=-\frac{\sin\theta\,(\lambda_0-\kappa_2)}{D},$$
$$D=\cos^2\theta\,(\lambda_0-\kappa_1)(\lambda_1-\kappa_2)+\sin^2\theta\,(\lambda_0-\kappa_2)(\lambda_1-\kappa_1).$$
The first index names the barrier mode and the second the electrode function. Since $\lambda_0$ is imaginary or negative, $\lambda_0-\kappa_2\neq0$. With $U>0$ also $\sin\theta\neq0$, so the folded state does reach the slow mode. Its transmission falls as $e^{-2\kappa_1d}$, with a prefactor proportional to $\sin^4\theta/|D|^4$.

## A numerical illustration

**Student:** Put numbers on it for CoFe/MgAl$_2$O$_4$/CoFe.

**Lecturer:** We use a model stack with that layer sequence and the doubled barrier cell, and all its parameters are assumed. The electrode period is $a=$ 0.28 nm, the barrier height $V_0-E=$ 2 eV, the modulation $U=$ 0.5 eV, the thickness $d=$ 1.5 nm, and $m$ is the free-electron mass. The magnetisations are parallel. The electrode potential $W$ is nonlocal: it multiplies the constant function by $W_0$, $\cos gx$ and $\cos gy$ by $W_1$, and $\sin gx$ and $\sin gy$ by $W_5$. This respects the electrode period $a$ and the symmetry of the stack, and gives
$$w_0=W_0,\qquad w_1=W_1+E_g,\qquad w_5=W_5+E_g .$$
The three constants are chosen separately for each spin, so each $w_\alpha$ can be placed above or below $E$ by itself. For majority spin we assume that $f_0$ is open and $f_1$ closed. For minority spin we assume that $f_0$ is closed, while $f_1$ and the $\Delta_5$ pair are open. Every open channel has $k=$ 10 nm$^{-1}$ and every closed one $q=$ 10 nm$^{-1}$, which sets $w_\alpha=E-\hbar^2k^2/2m$ for the open and $w_\alpha=E+\hbar^2q^2/2m$ for the closed channels.

The lateral scale is $g=$ 11.2 nm$^{-1}$, so $E_g=$ 4.80 eV and $\theta=$ 0.198 rad. In the slow mode, bending costs 0.185 eV and the average potential changes by −0.385 eV. The decay rates are

| Mode in the doubled cell | $\kappa$ (nm$^{-1}$) |
|---|---|
| $\Delta_1$, slow | 6.87 |
| $\Delta_1$, fast | 13.6 |
| $\Delta_5$ | 13.4 |

The exponential factor $e^{2(\kappa_5-\kappa_1)d}$ is 2.79 × 10⁸. With the prefactors, the majority $\Delta_1$ channel transmits 2.47 × 10⁸ times as much as one minority $\Delta_5$ channel.

**Student:** So the minority spin is blocked by that factor?

**Lecturer:** Its $\Delta_5$ channels are, but its folded $\Delta_1$ channel is not. The thick-barrier transmissions in this model are

| Channel | $T$ |
|---|---|
| majority, $f_0$ | 3.61 × 10⁻⁹ |
| minority, folded $f_1$ | 5.91 × 10⁻¹² |
| minority, one $\Delta_5$ partner | 1.46 × 10⁻¹⁷ |

Both $\Delta_1$ channels carry the same factor $e^{-2\kappa_1d}$, so their ratio is free of $d$:
$$\frac{T_{\rm maj}}{T_{\rm min}}=\cot^4\theta\left|\frac{D_{\rm min}}{D_{\rm maj}}\right|^4 .$$
Its value is 610.

**Student:** And if I switch off the period-doubling part of the potential?

**Lecturer:** Then $U=0$, the shift signs are conserved, and $f_0$ and $f_1$ tunnel separately with rates $\kappa_0$ and $\sqrt{\kappa_0^2+g^2}$. The same channel ratio becomes 8.98 × 10⁷ and grows with thickness as $e^{2(\sqrt{\kappa_0^2+g^2}-\kappa_0)d}$. In the model, the doubled cell thus leaves the ordering of the symmetry classes intact, but gives the minority spin a state in the slowest class. The contrast between the two $\Delta_1$ channels then comes from the interface prefactors and no longer grows with barrier thickness.